\section*{Light-hole and split-off repulsion under (001) strain}

\section{Two films with opposite strain}

Take a GaAs film on a (001) surface and compress it in its plane by 0.8\,\%. With the rough material parameters used below, the heavy-hole and light-hole band edges separate by 50.2 meV. Stretch the same film by 0.8\,\% instead, and they separate by 59.0 meV. A splitting linear in strain would have the same magnitude in both films, 54.9 meV.

In the model used here, the difference comes from the split-off band, 340 meV below the valence top. Strain couples it to the light-hole state but not to the heavy-hole state. The light-hole edge is therefore pushed upward for either sign of strain, while the linear splitting changes sign. These notes derive the push, whose leading value is $2Q^2/\Delta$. Here $\Delta>0$ is the spin-orbit splitting and $Q$ is an energy proportional to strain, defined in Section 3.

The model keeps the six $p$-like valence states (three orbitals, two spins) of a zinc-blende or diamond crystal at wave vector $\mathbf k=0$. Strain enters linearly and leaves the spin-orbit coupling unchanged. All energies are electron energies, so the highest valence edge is the one that holes occupy first.

\section{The strain in the film}

Let $z$ be the film normal and $x,y$ the in-plane cube axes. Biaxial strain without shear means
\begin{equation}
e_{xx}=e_{yy}=e_\parallel,\qquad e_{zz}=e_\perp .
\end{equation}
Tension is positive. For a cubic crystal with elastic constants $C_{11}$ and $C_{12}$, the elastic energy density is
\begin{equation}
U=\tfrac12C_{11}(2e_\parallel^2+e_\perp^2)
+C_{12}(e_\parallel^2+2e_\parallel e_\perp).
\end{equation}
The upper surface is free, so the normal stress vanishes:
\begin{equation}
\sigma_{zz}=\frac{\partial U}{\partial e_\perp}
=C_{11}e_\perp+2C_{12}e_\parallel=0,
\qquad
e_\perp=-\frac{2C_{12}}{C_{11}}e_\parallel .
\end{equation}
A film compressed in its plane expands along its normal. The in-plane stress is
\begin{equation}
\sigma_{xx}=C_{11}e_\parallel+C_{12}(e_\parallel+e_\perp)
=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)e_\parallel .
\end{equation}

For the example take $C_{11}=119$ GPa, $C_{12}=54$ GPa and $e_\parallel=-0.80\,\%$. Then $e_\perp=(108/119)\times0.80\,\%=0.726\,\%$, and the film stress is $-0.99$ GPa. The splittings between the band edges depend on the difference $e_\parallel-e_\perp=-1.526\,\%$, which is nearly twice the in-plane strain.

\section{How strain moves the orbitals}

Call the three valence orbitals $X,Y,Z$; they transform like the coordinates $x,y,z$ under the operations used here. Without shear, strain cannot couple two different orbitals. For example, a half-turn about $x$ leaves $X$ unchanged and reverses $Y$, while the strain is unchanged, so the matrix element between them must vanish.

By cubic symmetry, the linear shift of an orbital needs two constants, $A_1$ for strain along its own axis and $A_2$ for strain along either other axis:
\begin{align}
E_X=E_Y&=A_1e_\parallel+A_2(e_\parallel+e_\perp),\\
E_Z&=A_1e_\perp+2A_2e_\parallel .
\end{align}
Their mean is
\begin{equation}
\frac{2E_X+E_Z}{3}=\frac{A_1+2A_2}{3}(2e_\parallel+e_\perp).
\end{equation}
This depends only on the volume change. It moves all six states together and drops out of every splitting, so energies are measured from it.

The remaining part is set by the difference
\begin{equation}
E_X-E_Z=(A_1-A_2)(e_\parallel-e_\perp).
\end{equation}
Define the tetragonal deformation potential $b=(A_1-A_2)/3$ and
\begin{equation}
Q=-b(e_\parallel-e_\perp).
\label{eq:Q}
\end{equation}
Then $E_X-E_Z=-3Q$. With the mean set to zero, $2E_X+E_Z=0$, and the two conditions give
\begin{equation}
E_X=E_Y=-Q,\qquad E_Z=2Q .
\label{eq:orbitals}
\end{equation}

In GaAs $b$ is negative, roughly $-1.8$ eV. The compressed film therefore has
\begin{equation}
Q=(1800\ \mathrm{meV})(-0.01526)=-27.5\ \mathrm{meV}.
\end{equation}
Its $X$ and $Y$ orbitals rise and its $Z$ orbital falls. Tension reverses both motions.

\section{Spin-orbit coupling and the conserved quantity}

Let $\mathbf L$ be the dimensionless angular momentum of the three orbitals, with $L=1$, and let $\boldsymbol\sigma$ be the Pauli matrices. The total angular momentum is $\mathbf J=\mathbf L+\boldsymbol\sigma/2$. Write the spin-orbit energy as
\begin{equation}
H_{\rm so}=\frac{\Delta}{3}(\mathbf L\cdot\boldsymbol\sigma-1).
\end{equation}
Squaring $\mathbf J$ gives $\mathbf J^2=\mathbf L^2+\tfrac34+\mathbf L\cdot\boldsymbol\sigma$, hence
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=j(j+1)-2-\tfrac34
=\begin{cases}1,&j=3/2,\\-2,&j=1/2.\end{cases}
\end{equation}
The four $j=3/2$ states lie at zero and the two $j=1/2$ states at $-\Delta$. The subtraction of 1 places the unstrained valence top at zero.

Now use orbital states $|m\rangle$ with $L_z=m$. The states $m=\pm1$ are built from $X$ and $Y$, and $m=0$ is $Z$. Equation (\ref{eq:orbitals}) becomes
\begin{equation}
H_{\rm strain}=Q(2-3L_z^2),
\end{equation}
which gives $-Q$ for $m=\pm1$ and $2Q$ for $m=0$. This operator commutes with $J_z$, and so does $H_{\rm so}$. States with different $m_j$ therefore do not mix.

For $m_j=3/2$ there is one state, $|1,\uparrow\rangle$. It has $j=3/2$ and orbital energy $-Q$, so
\begin{equation}
E_{\rm HH}=-Q .
\label{eq:HH}
\end{equation}
This is the heavy-hole edge. It has no partner to mix with, and within this model it stays linear at any strain. The result needs $e_{xx}=e_{yy}$: otherwise $X$ and $Y$ have different energies, $m=1$ and $m=-1$ mix, and $J_z$ is no longer conserved.

\section{The light-hole and split-off pair}

For $m_j=1/2$ there are two states, $|0,\uparrow\rangle$ and $|1,\downarrow\rangle$. Lowering the heavy-hole state gives
\begin{equation}
J_-|1,\uparrow\rangle=\sqrt2\,|0,\uparrow\rangle+|1,\downarrow\rangle .
\end{equation}
Dividing by the norm $\sqrt3$ gives the light-hole state, and the orthogonal combination is the split-off state:
\begin{align}
|\ell\rangle&=\sqrt{\tfrac23}\,|0,\uparrow\rangle
+\sqrt{\tfrac13}\,|1,\downarrow\rangle,\\
|s_o\rangle&=-\sqrt{\tfrac13}\,|0,\uparrow\rangle
+\sqrt{\tfrac23}\,|1,\downarrow\rangle .
\end{align}
The strain matrix elements follow by weighting the orbital energies $2Q$ and $-Q$:
\begin{align}
\langle\ell|H_{\rm strain}|\ell\rangle
&=\tfrac23(2Q)+\tfrac13(-Q)=Q,\\
\langle s_o|H_{\rm strain}|s_o\rangle
&=\tfrac13(2Q)+\tfrac23(-Q)=0,\\
\langle\ell|H_{\rm strain}|s_o\rangle
&=-\tfrac{\sqrt2}{3}(2Q)+\tfrac{\sqrt2}{3}(-Q)=-\sqrt2\,Q .
\end{align}
Adding the spin-orbit energies gives
\begin{equation}
H_{1/2}=\begin{pmatrix}Q&-\sqrt2Q\\-\sqrt2Q&-\Delta\end{pmatrix}.
\label{eq:block}
\end{equation}
The sign of the off-diagonal element depends on the phase chosen for $|s_o\rangle$; its square does not. Time reversal gives the same energies for negative $m_j$.

If the coupling is dropped, the light-hole edge is at $Q$ and the heavy-hole edge at $-Q$. The first-order splitting is thus $2Q$ as a signed difference, and $2|Q|$ in magnitude. The topmost edge is heavy for $Q<0$ and light for $Q>0$.

\section{The repulsion}

An eigenvalue $E$ of (\ref{eq:block}) satisfies
\begin{equation}
(Q-E)(-\Delta-E)-2Q^2=0 .
\end{equation}
Set $E=Q+s$, so that $s$ measures the displacement from the uncoupled light-hole edge. The first factor is $-s$ and the second is $-(\Delta+Q+s)$. Therefore
\begin{equation}
s(s+\Delta+Q)=2Q^2 .
\label{eq:s}
\end{equation}
The product of the two roots is $-2Q^2$, so for $Q\ne0$ one root is positive and one negative. The positive root is
\begin{equation}
s=\frac{-(\Delta+Q)+\sqrt{(\Delta+Q)^2+8Q^2}}{2}.
\label{eq:full}
\end{equation}
It tends to zero as $Q\to0$ and so belongs to the light hole. The square root cannot vanish for real $Q$ when $\Delta>0$, so the two levels never touch and the identification holds at every strain.

The trace of (\ref{eq:block}) is $Q-\Delta$. Subtracting $E_{\rm LH}$ from it gives the other edge:
\begin{equation}
E_{\rm LH}=Q+s,\qquad E_{\rm SO}=-\Delta-s .
\end{equation}
The coupling raises one level and lowers the other by the same amount.

For small strain, put $x=Q/\Delta$ and $y=s/\Delta$. Equation (\ref{eq:s}) becomes
\begin{equation}
y=\frac{2x^2}{1+x+y}.
\end{equation}
The lowest approximation is $y=2x^2$. Putting this into the denominator and expanding,
\begin{equation}
\frac1{1+x+2x^2+\cdots}=1-x-2x^2+x^2+\cdots
=1-x-x^2+\cdots .
\end{equation}
Multiplication by $2x^2$ and return to energies give
\begin{equation}
\boxed{\,s=\frac{2Q^2}{\Delta}-\frac{2Q^3}{\Delta^2}
-\frac{2Q^4}{\Delta^3}+\cdots\,}
\label{eq:series}
\end{equation}
The first term is the squared coupling $2Q^2$ divided by the unstrained gap $\Delta$. The second appears because strain changes that gap to $\Delta+Q$ at first order. Compression with $b<0$ narrows the gap and strengthens the repulsion; tension does the reverse.

\subsection*{Where the expansion holds}

The series converges up to the nearest complex $x$ at which the square root in (\ref{eq:full}) vanishes:
\begin{equation}
1+2x+9x^2=0,\qquad x=\frac{-1\pm i\sqrt8}{9},\qquad |x|=\frac13 .
\end{equation}
It thus converges for $|Q|<\Delta/3$. Accuracy of the leading term alone is a stricter demand. Dividing $2Q^2/\Delta$ by $s$ and using (\ref{eq:s}),
\begin{equation}
\frac{2Q^2/\Delta}{s}=1+\frac{Q+s}{\Delta}.
\label{eq:ratio}
\end{equation}
Its relative error is therefore about $|Q|/\Delta$ at small strain.

\section{What the mixing does to the light hole}

Let the upper eigenvector be $\alpha|\ell\rangle+\beta|s_o\rangle$. The first row of the eigenvalue equation is $-s\alpha-\sqrt2Q\beta=0$, so
\begin{equation}
\frac{\beta}{\alpha}=-\frac{s}{\sqrt2Q}
\simeq-\frac{\sqrt2Q}{\Delta}.
\end{equation}
The split-off weight is
\begin{equation}
w=\frac{\beta^2}{\alpha^2+\beta^2}
=\frac{s^2}{s^2+2Q^2}
=\frac{s}{2s+\Delta+Q}
\simeq\frac{2Q^2}{\Delta^2},
\end{equation}
where (\ref{eq:s}) was used to replace $2Q^2$.

The orbital content changes sooner, at first order in $Q$. The $Z$ amplitude is $\sqrt{2/3}\,\alpha-\sqrt{1/3}\,\beta$. With $\alpha\simeq1$, its square is
\begin{equation}
w_Z\simeq\frac23-\frac{2\sqrt2}{3}\beta
\simeq\frac23+\frac{4Q}{3\Delta}.
\end{equation}
For $Q>0$ the $Z$ orbital lies higher and the upper state takes up more of it. For $Q<0$ the $X,Y$ orbitals lie higher and it takes up more of them. The change in $Z$ weight, $4Q/(3\Delta)$, and the orbital energy difference, $E_Z-E_X=3Q$, both reverse with the sign of strain. Their product, the strain energy gained by mixing, is therefore $4Q^2/\Delta$ at leading order, for either sign. The split-off weight costs a spin-orbit energy $w\Delta\simeq2Q^2/\Delta$, which leaves the net rise $2Q^2/\Delta$ above the uncoupled edge $Q$.

\section{The splitting, and the two films again}

From (\ref{eq:HH}) and the light-hole edge,
\begin{equation}
E_{\rm LH}-E_{\rm HH}=2Q+s
=2Q+\frac{2Q^2}{\Delta}+\cdots .
\label{eq:split}
\end{equation}
Could the repulsion bring the light hole back up to the heavy hole under compression? That would need $s=-2Q$. Inserting this in (\ref{eq:s}) gives
\begin{equation}
-2Q(\Delta-Q)=2Q^2\quad\Rightarrow\quad Q\Delta=0 .
\end{equation}
With $\Delta>0$ the edges meet only at $Q=0$. The magnitude of the splitting is therefore $2|Q|+s$ for $Q>0$ and $2|Q|-s$ for $Q<0$.

For the compressed film, with $\Delta=340$ meV, the leading repulsion is
\begin{equation}
\frac{2Q^2}{\Delta}=\frac{2(27.47)^2}{340}\ \mathrm{meV}
=4.44\ \mathrm{meV}.
\end{equation}
The next two terms add 0.36 meV and subtract 0.03 meV, giving 4.77 meV. The closed form gives
\begin{equation}
s=\frac{-312.53+322.04}{2}\ \mathrm{meV}=4.76\ \mathrm{meV}.
\end{equation}
The leading term is 6.7\,\% below this full value, as (\ref{eq:ratio}) requires. The edges are
\begin{align}
E_{\rm HH}&=27.5\ \mathrm{meV},\\
E_{\rm LH}&=-27.47+4.76=-22.7\ \mathrm{meV},\\
E_{\rm SO}&=-340-4.76=-344.8\ \mathrm{meV}.
\end{align}
The heavy-light splitting is 50.2 meV, or $8.0\times10^{-21}$ J. The split-off weight in the light hole is 1.5\,\%, while its $Z$ weight falls from 0.67 to 0.55 (0.56 at first order).

The same formulas at other strains, with all material parameters fixed, give the following energies in meV.

\begin{center}
\begin{tabular}{rrrrr}
$e_\parallel$ (\%) & $Q$ & $2Q^2/\Delta$ & $s$ & $E_{\rm LH}-E_{\rm HH}$\\
$-1.6$ & $-54.9$ & 17.8 & 19.8 & $-90.1$\\
$-0.8$ & $-27.5$ & 4.44 & 4.76 & $-50.2$\\
$-0.4$ & $-13.7$ & 1.11 & 1.15 & $-26.3$\\
$0.4$ & 13.7 & 1.11 & 1.06 & 28.5\\
$0.8$ & 27.5 & 4.44 & 4.06 & 59.0\\
$1.6$ & 54.9 & 17.8 & 14.7 & 124.6
\end{tabular}
\end{center}

Within the six-state model, the opening difference is now accounted for. Subtracting the magnitudes at $-|Q|$ from those at $+|Q|$ cancels $2|Q|$ and adds the two repulsions: $4.06+4.76=8.8$ meV. The cubic terms in (\ref{eq:series}) cancel in this sum, so the leading estimate $4Q^2/\Delta=8.9$ meV is closer than either single repulsion would suggest.

\section{The opposite limit: strain stronger than spin-orbit coupling}

When $|Q|\gg\Delta$, expand the square root in $\Delta$:
\begin{equation}
\sqrt{9Q^2+2Q\Delta+\Delta^2}
\simeq3|Q|+\frac{Q}{|Q|}\frac{\Delta}{3}.
\end{equation}
Equation (\ref{eq:full}) then gives
\begin{align}
Q>0:&\quad s\simeq Q-\frac{\Delta}{3},
&E_{\rm LH}-E_{\rm HH}&\simeq3Q-\frac{\Delta}{3},\\
Q<0:&\quad s\simeq2|Q|-\frac{2\Delta}{3},
&E_{\rm HH}-E_{\rm LH}&\simeq\frac{2\Delta}{3}.
\end{align}
For $Q>0$ the upper state becomes nearly pure $Z$, separated from $X,Y$ by about $3Q$. For $Q<0$ the two upper states are both built from $X$ and $Y$, which strain does not separate. Spin-orbit coupling alone splits them, so the splitting saturates.

Silicon under tension approaches the first case because its $\Delta$ is small. Take rough values $\Delta=44$ meV, $b=-2.1$ eV, $C_{11}=166$ GPa and $C_{12}=64$ GPa, with $e_\parallel=0.80\,\%$. Then $e_\perp=-0.617\,\%$, $Q=29.8$ meV and $Q/\Delta=0.68$, outside the radius of convergence. The leading formula predicts a repulsion of 40.2 meV; the full one is 19.1 meV. The full splitting is 78.6 meV. The strong-strain estimate gives $89.3-14.7=74.6$ meV, 5\,\% low, while $2Q+2Q^2/\Delta=99.7$ meV is 27\,\% high.

\section{The GaAs numbers beside a real layer}

Compressed GaAs layers about 100 nm thick serve in photocathodes for spin-polarized electrons. The heavy-light splitting opens an energy window in which light excites electrons from the heavy-hole band without reaching the light-hole edge. The parameters above are rough typical values for such a layer, and the model window is 50 meV. A layer this thick is expected to have partly relaxed, so $e_\parallel$ must be the elastic strain it retains, not the full lattice misfit. If 20\,\% of the assumed strain were lost, the splitting would fall by 9.2 meV. That exceeds the repulsion itself.

The deformation potential matters too. Replacing $b=-1.8$ eV by $-2.0$ eV at fixed strain raises the splitting by 5.0 meV. One measured splitting therefore cannot isolate the repulsion unless strain and $b$ are known well enough.

The four omissions listed next come out smaller, though some of the figures are only estimates of size:
\begin{itemize}
\item Strain may alter the spin-orbit coupling. If this made the light-hole--split-off coupling 10\,\% larger, $s$ would grow by 1.0 meV.
\item Higher $p$ bands also repel the valence states. An assumed coupling $2|Q|$ across an assumed 4.5 eV gap gives $(54.9)^2/4500=0.7$ meV.
\item Terms quadratic in strain have the scale $|b|(e_\parallel-e_\perp)^2=0.4$ meV, with a prefactor this model does not fix. Rough band calculations for silicon (empirical pseudopotential, minimal-basis LDA) give a prefactor near 3, with the sign opposing the repulsion. Such terms, like the shift from higher bands, are even in strain and count twice in the difference between the two films. The 8.8 meV asymmetry is thus a model value that a real film may miss by a few meV.
\item Hard walls a distance $L$ apart allow a lowest wave number $\pi/L$ and energy $\pi^2\hbar^2/(2mL^2)$. For $L=100$ nm and rough heavy and light masses of 0.35 and 0.09 electron masses, confinement adds 0.3 meV to the compressive splitting.
\end{itemize}

Temperature sets a different limit. At 300 K the thermal energy is 25.9 meV, so the splitting is 1.9 times as large. For a dilute population of holes, a state at the light-hole edge is occupied about $e^{-1.94}=0.14$ times as often as one at the heavy-hole edge. In a heavily doped layer the holes are not dilute, and the ratio is larger. This ratio compares single states at the two edges. The share of holes in each band also depends on the density of states, which a model at $\mathbf k=0$ does not give; a six-band calculation with typical GaAs masses leaves only a few percent of room-temperature holes in the second band. The upper band, however, is purely heavy-hole only at $\mathbf k=0$ and along the film normal.
